# Mott-Hubbard and charge-transfer gaps, and oxygen holes in nickel oxide

**Ions without hopping**

Take a crystal of nickel ions in the configuration \(d^8\) and oxygen ions with filled \(2p\) shells, and let no electron move between them. The conductivity gap is the cost of making one added electron and one hole far apart. The electron turns one nickel ion into \(d^9\). The hole can sit on nickel, giving \(d^7\), or on oxygen, giving \(d^8L\), where \(L\) denotes a ligand hole. The two costs are

\[
U=E(d^7)+E(d^9)-2E(d^8),\qquad \Delta=E(d^9)+e-E(d^8),
\]

where \(e\) is the energy of a ligand hole, assumed not to interact with holes on nickel, and each \(E\) is the lowest energy of its configuration. The first is the \(d\)-to-\(d\) excitation, the second the ligand-to-\(d\) excitation. The added electron is the same in both, so it cancels in the difference:

\[
U-\Delta=E(d^7)-[E(d^8)+e].
\]

This compares the two possible holes. The gap is \(\min(U,\Delta)\). If \(U<\Delta\), the gap is of Mott-Hubbard type and the hole is \(d^7\); if \(\Delta<U\), it is of charge-transfer type and the hole is on oxygen.

Bandwidths shift the boundary. Suppose the carriers move freely in rigid bands of widths \(W_d\) and \(W_p\), as they do over a fully spin-polarized \(d\) background. Each carrier gains half its bandwidth, so

\[
E_g=\min\!\left[U-W_d,\ \Delta-\tfrac12(W_d+W_p)\right].
\]

Equating the entries puts the boundary at \(U-\Delta=(W_d-W_p)/2\). Many-electron diagonalization of a four-cell ring with \(W_d=0.6\) and \(W_p=1.6\) eV tested this: \((U,\Delta)=(3,8)\) eV gave 2.4 eV, and \((8,3)\) eV gave 1.9 eV, as the formula requires. In the second case a \(p\) electron was removed with the spin that leaves the \(d\) background polarized. The polarized state is not the ground state of the ring; measured between the lowest states of any spin, the two gaps are 2.58 and 1.93 eV.

Hopping between nickel and oxygen mixes \(d^7\) with \(d^8L\). The question becomes what fraction \(w\) of the hole is on oxygen. Two derivations answer it after the atomic levels have been fixed.

**Atomic levels and conventions**

Count holes from \(d^{10}\) and filled ligands. In a cubic field the two holes of \(d^8\) occupy the \(e_g\) orbitals \(1=z^2\) and \(2=x^2-y^2\), whose one-hole energy is set to zero. Let two holes in one orbital repel by \(u\), in different orbitals by \(u'\), and let \(j\) be the exchange and pair-transfer energy. The pair states are

- a triplet at \(u'-j\);
- the singlet with one hole in each orbital, at \(u'+j\);
- the difference and sum of the two doubly occupied orbitals, at \(u-j\) and \(u+j\).

The second state and the difference state are partners of one \({}^1E\) level, so \(u'+j=u-j\) and \(u'=u-2j\). The triplet \({}^3A_2\) is therefore at \(u-3j\), with \({}^1E\) and \({}^1A_1\) higher by \(2j\) and \(4j\).

To evaluate \(u\) and \(j\), expand the repulsion in Legendre polynomials with radial integrals \(F^0,F^2,F^4\). The averages of \((P_2,P_4)\) over the density of orbital 1 are \((2/7,2/7)\); over that of orbital 2 they are \((-2/7,1/21)\). Orbital 1 is axially symmetric, so products of these averages suffice:

\[
u=F^0+\tfrac4{49}(F^2+F^4),\qquad
u'=F^0-\tfrac4{49}F^2+\tfrac2{147}F^4 .
\]

Hence \(j=(u-u')/2=\tfrac4{49}F^2+\tfrac5{147}F^4\). The Racah parameters are defined by \(F^0=A+\tfrac75C\), \(F^2=49B+7C\), \(F^4=\tfrac{63}{5}C\). Substitution gives

\[
u=A+4B+3C,\qquad j=4B+C,\qquad E(d^8)=u-3j=A-8B .
\]

Within the \(e_g\) orbitals, a low-spin \(d^7\) ion has three holes: one pair in the same orbital, one antiparallel and one parallel pair in different orbitals. Its energy is \(u+u'+(u'-j)=3u-5j\). With \(E(d^9)=0\),

\[
U_{\rm ls}=3u-5j-2(u-3j)=u+j=A+8B+4C .
\]

The example takes rough typical values for NiO: \(A=7.00\), \(B=0.13\), \(C=0.60\) and \(\Delta=5.00\) eV. Then \(j=1.12\), \(E(d^8)=5.96\), \(U_{\rm ls}=10.44\) eV, and \(e=\Delta+E(d^8)=10.96\) eV.

The lowest \(d^7\) level is a different one. It has high spin and holes in \(t_{2g}\) orbitals as well. With an ionic cubic splitting of 0.60 eV, diagonalizing the complete atomic interaction gives \(E(d^7)=19.745\) eV, so \(U_{\rm hs}=19.745-2(5.960)=7.825\) eV. This is the \(U\) that classifies the ionic gap. Since \(5.0<7.8\), the gap is of charge-transfer type. The low-spin hole treated next is restricted to \(e_g\) orbitals, and its mixing is governed by \(U_{\rm ls}\). Atomic mixing with \(t_{2g}\) holes, which lowers the low-spin level, is included only in the five-orbital cluster below. I write

\[
\delta=U_{\rm ls}-\Delta=5.44\ \text{eV}.
\]

**First derivation: the spin-coupled wave function**

Each \(e_g\) orbital \(m\) hops with amplitude \(t\) to one ligand combination of the same symmetry:

\[
H_t=t\sum_{m\sigma}\left(d^\dagger_{m\sigma}\ell_{m\sigma}+\ell^\dagger_{m\sigma}d_{m\sigma}\right).
\]

Assume that exchange is large enough to keep \(d^8\) in its triplet, and allow at most one ligand hole. With all operators acting on the state without holes, define

\[
|7\rangle=d^\dagger_{1\uparrow}d^\dagger_{1\downarrow}d^\dagger_{2\uparrow}|0\rangle,\quad
T_+=d^\dagger_{1\uparrow}d^\dagger_{2\uparrow},\quad
T_0=\frac{d^\dagger_{1\uparrow}d^\dagger_{2\downarrow}+d^\dagger_{1\downarrow}d^\dagger_{2\uparrow}}{\sqrt2}.
\]

A triplet and a ligand hole form a doublet with \(S_z=1/2\):

\[
|D\rangle=\left(\sqrt{\tfrac23}\,T_+\ell^\dagger_{1\downarrow}-\sqrt{\tfrac13}\,T_0\ell^\dagger_{1\uparrow}\right)|0\rangle .
\]

It is a doublet because \(S_+\) gives \((\sqrt{2/3}-\sqrt{1/3}\sqrt2)\,T_+\ell^\dagger_{1\uparrow}|0\rangle=0\).

Now move the ligand hole to nickel. In the first term,

\[
d^\dagger_{1\uparrow}d^\dagger_{2\uparrow}d^\dagger_{1\downarrow}|0\rangle=-|7\rangle ,
\]

from one exchange of operators. In the second, the part of \(T_0\) that already contains \(d^\dagger_{1\uparrow}\) vanishes. The other part needs two exchanges and gives \(+|7\rangle/\sqrt2\). Thus

\[
\langle7|H_t|D\rangle=-t\left(\sqrt{\tfrac23}+\frac1{\sqrt6}\right)
=-t\,\frac{2+1}{\sqrt6}=-\sqrt{\tfrac32}\,t .
\]

Measure energy from \(E(d^8)+e\). The matrix in the basis \((|7\rangle,|D\rangle)\) and its lower eigenvalue are

\[
\begin{pmatrix}\delta&-\sqrt{3/2}\,t\\-\sqrt{3/2}\,t&0\end{pmatrix},
\qquad
\omega=\frac{\delta-R}{2},\quad R=\sqrt{\delta^2+6t^2}.
\]

The first row of the eigenvalue equation gives \(c_7/c_D=\sqrt{3/2}\,t/(\delta-\omega)\). The characteristic equation gives \(3t^2/2=-\omega(\delta-\omega)\). Therefore

\[
w=\frac{(\delta-\omega)^2}{(\delta-\omega)^2+3t^2/2}
=\frac{\delta-\omega}{\delta-2\omega}
=\frac12\left(1+\frac{\delta}{\sqrt{\delta^2+6t^2}}\right).
\]

This is the result sought. For \(\delta\gg t\), expansion gives \(w\simeq1-3t^2/(2\delta^2)\), an oxygen hole with a small nickel admixture. For \(\delta<0\) and \(|\delta|\gg t\), \(w\simeq3t^2/(2\delta^2)\), a nickel hole. At \(\delta=0\) the hole is shared equally. With \(t=2.20\) eV, \(R=\sqrt{29.59+29.04}=7.66\) eV and \(w=\tfrac12(1+5.44/7.66)=0.855\).

The spin matters. If an \(e_g\) ligand hole is parallel to both nickel holes, the Pauli principle forbids it from entering either \(e_g\) orbital. In this restricted space it gains no energy, whereas the doublet gains \(|\omega|\).

**Second derivation: elimination and an energy derivative**

Start instead from \(|7\rangle\) and let any of its three holes move out:

\[
H_t|7\rangle=t\left(d^\dagger_{1\downarrow}d^\dagger_{2\uparrow}\ell^\dagger_{1\uparrow}
-d^\dagger_{1\uparrow}d^\dagger_{2\uparrow}\ell^\dagger_{1\downarrow}
+d^\dagger_{1\uparrow}d^\dagger_{1\downarrow}\ell^\dagger_{2\uparrow}\right)|0\rangle .
\]

The ligand operators have been moved to the right; two exchanges leave the first sign positive and one makes the second negative. The three terms are orthogonal, each with squared norm \(t^2\). Sort them by the state of the nickel pair:

- The first is half triplet and half \({}^1E\).
- The second is entirely triplet.
- The third, a doubly occupied orbital, is half \({}^1E\) and half \({}^1A_1\).

The squared strengths are thus \(\tfrac32t^2\), \(t^2\) and \(\tfrac12t^2\) for \({}^3A_2\), \({}^1E\) and \({}^1A_1\). No coupling to total spin was needed, because the energy without hopping depends on the nickel multiplet alone.

Write the eigenstate as \(c_7|7\rangle+|\chi\rangle\), with \(|\chi\rangle\) in the \(d^8L\) space, and let \(H_0\) be the Hamiltonian without hopping. The \(d^8L\) part of the eigenvalue equation gives \(|\chi\rangle=c_7(\omega-H_0)^{-1}H_t|7\rangle\). No other \(d^7\) state enters: hopping preserves the number of holes in each channel \(d_m,\ell_m\), and pair transfer changes it by two, while the other \(e_g\) state of \(d^7\) with this \(S_z\) has opposite channel parity. Inserting \(|\chi\rangle\) into the \(d^7\) part gives

\[
\omega-\delta=t^2\left[\frac{3}{2\omega}+\frac1{\omega-2j}+\frac1{2(\omega-4j)}\right].
\]

The oxygen share follows without the wave function. The ligand energy enters the Hamiltonian as \(e\,n_L\), with \(n_L\) the number of ligand holes. For a normalized eigenstate, the first-order change of the state does not change the energy, so \(\langle n_L\rangle=\partial E/\partial e\). Here \(E=E(d^8)+e+\omega(\delta)\), and at fixed atomic energies \(\partial\delta/\partial e=-1\). Hence

\[
w=1-\frac{d\omega}{d\delta}.
\]

For large \(j\) the singlet terms vanish and \(\omega^2-\delta\omega-\tfrac32t^2=0\). Its lower root is \((\delta-R)/2\), whose derivative is \(\tfrac12(1-\delta/R)\). Therefore \(w=\tfrac12(1+\delta/R)\), as before. Diagonalizations of the three-hole problem with very large exchange, at \(t=2.2\) eV and \(\delta=-2,0,5\) eV, agreed with this formula within 0.001.

At finite exchange, differentiating the secular equation gives

\[
\frac{d\omega}{d\delta}=\left\{1+t^2\left[\frac{3}{2\omega^2}+\frac1{(\omega-2j)^2}+\frac1{2(\omega-4j)^2}\right]\right\}^{-1}.
\]

The example has \(\omega=-1.417\) eV. The bracket is \(0.747+0.075+0.014=0.836\) eV\(^{-2}\), so \(w=1-1/(1+4.84\times0.836)=0.802\). The singlets lower the share from 0.855 at these parameters. They also move the point of equal sharing. At \(\delta=0\), let \(g_i\) be the strengths divided by \(t^2\) and \(s_i\) the excitation energies. The secular equation becomes \(1=t^2\sum_i g_i/[|\omega|(|\omega|+s_i)]\), which exceeds \(t^2\sum_i g_i/(|\omega|+s_i)^2\). The derivative is then above one half and \(w<1/2\).

**What each derivation assumes**

Both use a single nickel ion and at most one ligand hole. Both are written for equal hopping of the two \(e_g\) orbitals, although the first result contains only the hopping of orbital 1. The first also assumes one \(d^8\) multiplet and one sharp ligand level; in return it shows the spin structure of the hole. The second keeps all three \(e_g\) multiplets and can accommodate a ligand band, because the ligands enter through the resolvent alone.

For a semi-elliptic band of width \(W_p\), represent the ligand by a semi-infinite chain with hopping \(W_p/4\). Removing its first site leaves the same chain, so its end-site Green function obeys \(G=1/[z-(W_p/4)^2G]\). Below the band the solution that decays at large \(|z|\) is

\[
G(z)=\frac8{W_p^2}\left(z+\sqrt{z^2-W_p^2/4}\right).
\]

Replace each \(1/(\omega-s_i)\) by \(G(\omega-s_i)\), taking the same band shape for each multiplet. For \(W_p=4.0\) eV the root is at \(-2.043\) eV, just 0.043 eV below the band edge at \(-2.000\) eV. The hole is barely bound, and its oxygen share, now including ligand sites away from the nickel ion, is 0.936. The oxygen character survives the broadening here, but the large binding suggested by a sharp level does not. The value 0.043 eV is fragile. With at most one ligand hole the bound state disappears near \(t=2.0\) eV. At \(t=2.2\) eV, lifting that limit raises the binding to 0.24 eV, with a share of 0.95, compared with 1.70 eV for a sharp level treated the same way.

The derivative relation also holds without the limit on ligand holes, provided the state is an eigenstate and \(e\) multiplies \(n_L\). The ground state already contains ligand holes, so the share of the added hole is then

\[
w=n_L(3)-n_L(2)=\frac{\partial(E_3-E_2)}{\partial e},
\]

where 2 and 3 count holes in the cluster. This is a difference between two correlated states, not the weight of a single orbital.

**The complete cluster**

With one hole, the lower eigenvalue is \(E_1=\tfrac12(e-\sqrt{e^2+4t^2})=-0.425\) eV. With two, the triplet basis is \(d_1d_2\), \((d_1\ell_2+\ell_1d_2)/\sqrt2\) and \(\ell_1\ell_2\). Both neighbouring pairs couple by \(\sqrt2\,t\), since two equal hops add. Relative to \(d^8\) the diagonal energies are \(0\), \(\Delta\) and \(2e-E(d^8)=\Delta+e\). The lowest eigenvalue is \(-1.600\) eV, and this state contains 0.221 ligand holes.

Diagonalizing the three-hole \(e_g\) cluster gives 1.111 ligand holes. The share is \(1.111-0.221=0.890\), and a numerical energy derivative also gives 0.890. The gap \(E_1+E_3-2E_2\) is 4.48 eV, and the lowest quartet lies 2.47 eV above the doublet.

Including all five \(d\) orbitals tests the omission of \(t_{2g}\) holes. The \(t_{2g}\) hopping is set to 1.20 eV, and a \(t_{2g}\) ligand hole costs 1.50 eV more than an \(e_g\) one. The doublet has a gap of 4.43 eV and an oxygen share of 0.88; the quartet has 5.24 eV and 0.68. The doublet wins although the high-spin \(d^7\) ion is lower than the low-spin one.

A scan of \(\Delta\), with the other inputs fixed, shows the change of character. The share of the lowest hole is 0.94, 0.88 and 0.78 at \(\Delta=3,5,7\) eV, all doublets. At 9 and 12 eV the lowest hole is a quartet, with shares 0.35 and 0.17. Between 7 and 9 eV two levels of different spin cross, so the lowest-state share can jump there, while each isolated level changes smoothly.

**Nickel oxide films**

The measured gap of NiO is roughly 4 eV, near the cluster value, but this is not a prediction: the inputs are rough and several omitted energies are large. With \(W_d=0.5\) and \(W_p=4.0\) eV, the rigid-band estimate without hybridization falls from 5.00 to \(5.00-2.25=2.75\) eV. This estimate treats the \(d\) spins as parallel, whereas NiO is antiferromagnetic. An electron and hole at the Ni-O distance \(r=0.21\) nm attract by about \(e_0^2/(4\pi\varepsilon_0\varepsilon_\infty r)=1.2\) eV for \(\varepsilon_\infty=5.7\), with \(e_0\) the elementary charge. A charge-transfer excitation can therefore lie below the separated-carrier gap; in this estimate it does so by less than the attraction, because holding the pair together costs kinetic energy. Excitations within the \(d^8\) configuration are not limited in this way: the five-orbital cluster has triplet \(d\)-\(d\) levels at 1.15, 1.88 and 3.22 eV, the lowest far below the gap. Continuum screening is crude at this distance.

In p-type films the holes come from nickel vacancies or acceptors such as lithium, so the assumption of an isolated hole in a perfect lattice fails near these defects; that shift is not estimated here. The lattice also responds. The field energy outside a charged sphere is \(e_0^2/(8\pi\varepsilon_0\varepsilon r)\), so slow ionic screening lowers a localized hole by

\[
\frac{e_0^2}{8\pi\varepsilon_0r}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0^{\rm r}}\right)\simeq0.3\ \text{eV},
\]

with static relative permittivity \(\varepsilon_0^{\rm r}=12\). For a hole confined within \(r\), this exceeds \(k_BT=0.026\) eV at 300 K. The hole of the ligand-band example is more extended: its share on the nearest ligand combination is 0.33 with at most one ligand hole and 0.60 without that limit. It should gain less, though its gain is not computed here. Oxygen character alone therefore does not establish a mobile hole: mobility also depends on lattice trapping and on coherent motion between clusters, which this model leaves out. The numerical output lists the inputs and the main values used here.

## Computed results

```
INPUTS (rough typical NiO values)
Racah A, B, C = 7.00, 0.13, 0.60 eV
Delta = 5.00 eV; eg hopping t = 2.20 eV
ionic cubic splitting D = 0.60 eV; t2g hopping = 1.20 eV
extra cost of a t2g ligand hole = 1.50 eV
bandwidths W_d, W_p = 0.50, 4.00 eV
Ni-O distance = 0.21 nm; eps_inf, eps_0 = 5.7, 12.0
IONIC ENERGIES
eg exchange j = 1.120 eV; singlets at 2.240, 4.480 eV
E(d8) = 5.960 eV; eg ligand-hole energy e = 10.960 eV
E(high-spin d7) = 19.745 eV
U high-spin = 7.825 eV; U low-spin = 10.440 eV
U_hs-Delta = 2.825 eV; U_ls-Delta = 5.440 eV
gap without hopping = 5.000 eV
RIGID BANDS
ring test gaps: Mott 2.400, transfer 1.900 eV
U_hs-W_d = 7.325 eV
Delta-(W_d+W_p)/2 = 2.750 eV
boundary at U-Delta = -1.750 eV
HYBRIDIZED CLUSTER
E1 = -0.425 eV; E2-E(d8) = -1.600 eV
ligand holes in the two-hole ground state = 0.221
oxygen share, two states = 0.855
oxygen share, four states = 0.802; omega = -1.417 eV
eg cluster: ligand holes in three-hole state = 1.111
eg cluster: oxygen share = 0.890; dE/de = 0.890
eg cluster: gap = 4.475 eV
eg cluster: quartet above doublet = 2.470 eV
FIVE d ORBITALS, COMPLETE ATOMIC COULOMB INTERACTION
doublet: gap 4.428 eV, oxygen share 0.879, orbital deg. 2
quartet: gap 5.245 eV, oxygen share 0.679, orbital deg. 3
SCAN OF DELTA (five d orbitals, lowest hole state)
Delta  3.0 eV: doublet, gap 3.083 eV, oxygen share 0.936
Delta  5.0 eV: doublet, gap 4.428 eV, oxygen share 0.879
Delta  7.0 eV: doublet, gap 5.798 eV, oxygen share 0.778
Delta  9.0 eV: quartet, gap 6.845 eV, oxygen share 0.352
Delta 12.0 eV: quartet, gap 7.416 eV, oxygen share 0.168
NEGLECTED EFFECTS
ligand band: bound hole at -2.043 eV, band edge -2.000 eV
ligand band: binding below edge = 0.043 eV
ligand band: oxygen share = 0.936
screened electron-hole attraction at Ni-O distance = 1.20 eV
lattice polarization energy of localized hole = 0.32 eV
kT at 300 K = 0.0259 eV
```
